# Stress-free pyroelectricity of wurtzite and the thermal-expansion part for GaN: verification in Python

```python
# Result under test, for a wurtzite crystal at zero field and zero stress:
#   p_free = p_clamped + 2 e31 alpha_a + e33 alpha_c
# p        : electrode charge per kelvin and initial area, (1/A) d(A P)/dT
# P, A     : polarisation along c; area of one surface cell, moving with the crystal
# e31, e33 : proper relaxed-ion piezoelectric constants, (1/A) d(A P)/d(strain)
# alpha_a, alpha_c : linear thermal expansion coefficients along a and c
# u        : axial bond length divided by c; +c runs from cation to anion
# A quasi-harmonic model crystal tests the relation; GaN is then evaluated.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

E_CHARGE = const.e
KB_EV = const.k / const.e
TO_SI = E_CHARGE * 1e18          # e/nm^2 -> C/m^2


def cell_area(a):
    return np.sqrt(3) / 2 * a**2


# ---------- shorted plates: which charge does the meter see? ----------
def plate_charge(a, c, u, cells=5):
    """Charge (in e) on the lower plate per surface cell, at zero voltage."""
    fractions = np.array([0.05, 0.05 + u, 0.55, 0.55 + u])
    heights = np.concatenate([(n + fractions) * c for n in range(cells)])
    charges = np.tile([1.0, -1.0, 1.0, -1.0], cells)
    order = np.argsort(heights)
    edges = np.concatenate([[0.0], heights[order], [cells * c]])
    enclosed = np.concatenate([[0.0], np.cumsum(charges[order])])

    def voltage(q_plate):
        field = 4 * np.pi * (q_plate + enclosed) / cell_area(a)
        return -np.sum(field * np.diff(edges))
    return brentq(voltage, -10, 10, xtol=1e-14)


geo0 = (0.319, 0.520, 0.3760)
geo1 = (0.319 * 1.001, 0.520 * 1.002, 0.3762)
plate_change = plate_charge(*geo1) - plate_charge(*geo0)


def point_ion_polarisation(a, c, u):
    dipole = c * (0.0 - u + 0.5 - (0.5 + u))
    return dipole / (cell_area(a) * c)


AP0 = cell_area(geo0[0]) * point_ion_polarisation(*geo0)
AP1 = cell_area(geo1[0]) * point_ion_polarisation(*geo1)
naive_change = cell_area(geo0[0]) * (point_ion_polarisation(*geo1)
                                     - point_ion_polarisation(*geo0))
assert abs(plate_change - (AP1 - AP0)) < 1e-10
assert abs(plate_change - naive_change) > abs(plate_change)

# ---------- equal bond lengths fix u ----------
for a_t, c_t in ((0.319, 0.520), (0.311, 0.498)):
    u_root = brentq(lambda v: v * c_t - np.sqrt(a_t**2 / 3
                    + (0.5 - v)**2 * c_t**2), 0.2, 0.5, xtol=1e-14)
    assert abs(u_root - (0.25 + a_t**2 / (3 * c_t**2))) < 1e-10

# ---------- quasi-harmonic model crystal (eV, nm, K) ----------
a, c, u, T = sp.symbols("a c u T", positive=True)
axial = u * c
basal = sp.sqrt(a**2 / 3 + (sp.Rational(1, 2) - u)**2 * c**2)


def morse(length, rest):
    return 2.2 * (1 - sp.exp(-17.0 * (length - rest)))**2


def oscillator(energy):
    return energy / 2 + KB_EV * T * sp.log(1 - sp.exp(-energy / (KB_EV * T)))


cos_axial_basal = (u - sp.Rational(1, 2)) * c / basal
cos_basal_basal = 1 - a**2 / (2 * basal**2)
free_energy = (2 * morse(axial, 0.1955) + 6 * morse(basal, 0.1950)
               + 12 * 0.9 * ((cos_axial_basal + sp.Rational(1, 3))**2
                             + (cos_basal_basal + sp.Rational(1, 3))**2)
               + 4 * oscillator(0.060 * (axial / 0.195)**(-4.5))
               + 8 * oscillator(0.045 * (basal / 0.195)**(-6)))
coords = (a, c, u)
gradient_sym = [sp.diff(free_energy, q) for q in coords]
hessian_sym = [[sp.diff(g, q) for q in coords] for g in gradient_sym]
gradient = sp.lambdify((a, c, u, T), gradient_sym, "numpy", cse=True)
hessian = sp.lambdify((a, c, u, T), hessian_sym, "numpy", cse=True)


def relax(start, temperature, free):
    """Minimise the free energy over the coordinates listed in free."""
    x = np.array(start, dtype=float)
    for _ in range(30):
        g = np.array(gradient(*x, temperature), dtype=float)[free]
        h = np.array(hessian(*x, temperature), dtype=float)[np.ix_(free, free)]
        x[free] -= np.linalg.solve(h, g)
    g = np.array(gradient(*x, temperature), dtype=float)[free]
    assert np.max(np.abs(g)) < 1e-9
    return x


def sheet_charge(x):
    """A*P in units of e: ionic part plus an electronic part."""
    return -2 * (2.7 * (x[2] - 0.375) + 0.12 * (x[1] / x[0] - np.sqrt(8 / 3)))


T0, dT, ds = 300.0, 0.2, 1e-5
x0 = relax([0.319, 0.5209, 0.375], T0, [0, 1, 2])
H0 = np.array(hessian(*x0, T0), dtype=float)
assert np.all(np.linalg.eigvalsh(H0) > 0)
area0 = cell_area(x0[0])

hot, cold = (relax(x0, T0 + s * dT, [0, 1, 2]) for s in (1, -1))
p_free = (sheet_charge(hot) - sheet_charge(cold)) / (2 * dT * area0)
alpha_a_m, alpha_c_m = ((hot - cold) / (2 * dT * x0))[:2]
p_clamped = (sheet_charge(relax(x0, T0 + dT, [2]))
             - sheet_charge(relax(x0, T0 - dT, [2]))) / (2 * dT * area0)


def strain_response(stretch):
    stretch = np.array(stretch)
    plus = relax(x0 * (1 + ds * stretch), T0, [2])
    minus = relax(x0 * (1 - ds * stretch), T0, [2])
    return (sheet_charge(plus) - sheet_charge(minus)) / (2 * ds * area0)


e31_m = strain_response([1, 0, 0]) / 2
e33_m = strain_response([0, 1, 0])
p_expansion = 2 * e31_m * alpha_a_m + e33_m * alpha_c_m
scale = abs(e31_m * alpha_a_m) + abs(e33_m * alpha_c_m) + abs(p_clamped)
# tolerance: finite-difference error in temperature and strain
assert abs(p_free - p_clamped - p_expansion) < 1e-5 * scale
assert abs(p_expansion) > 1e-3 * scale and abs(p_clamped) > 1e-3 * scale
# uniform expansion hardly polarises this crystal, whose axial and basal bonds
# are nearly equal in both length and stiffness
assert abs(2 * e31_m + e33_m) < 0.3 * abs(e33_m)

# dP/dT differs from p by -2 alpha_a P, on every branch of P
for branch in (0, 1, -2):
    P_hot = (sheet_charge(hot) + branch) / cell_area(hot[0])
    P_cold = (sheet_charge(cold) + branch) / cell_area(cold[0])
    P_mid = (sheet_charge(x0) + branch) / area0
    direct = (P_hot - P_cold) / (2 * dT)
    assert abs(direct - (p_free - 2 * alpha_a_m * P_mid)) < 1e-5 * scale


# film: a follows a substrate, c and u relax
def film_part(e31, e33, al_a, al_c, ratio, al_s):
    """ratio = 2 c13/c33; al_s = expansion of the substrate."""
    return 2 * e31 * al_s + e33 * (al_c - ratio * (al_s - al_a))


condensed = H0[:2, :2] - np.outer(H0[:2, 2], H0[2, :2]) / H0[2, 2]
ratio_m = x0[0] * condensed[0, 1] / (x0[1] * condensed[1, 1])
for al_s in (2.6e-6, 9.0e-6):
    ends = [relax([x0[0] * (1 + s * al_s * dT), x0[1], x0[2]],
                  T0 + s * dT, [1, 2]) for s in (1, -1)]
    p_film = (sheet_charge(ends[0]) - sheet_charge(ends[1])) / (2 * dT * area0)
    formula = p_clamped + film_part(e31_m, e33_m, alpha_a_m, alpha_c_m,
                                    ratio_m, al_s)
    assert abs(p_film - formula) < 1e-5 * scale

# ---------- GaN, chosen inputs ----------
# al_a and al_c are averages over several hundred kelvin above room temperature.
# Near 300 K about 4.2e-6 and 3.8e-6 apply; with the e31 and e33 below they cut the
# expansion part to about -0.3 uC/(m2 K), and sheet density and field in proportion.
e31, e33 = -0.34, 0.67                 # C/m^2, used as proper
# -0.34 is the improper e31 of its set. The proper value, about -0.37, would give an
# expansion part near -2.0 and a volume term near -0.35 uC/(m2 K) with al_a, al_c below.
al_a, al_c, al_si = 5.6e-6, 3.2e-6, 2.6e-6   # 1/K
c11, c12, c13, c33 = 390e9, 145e9, 106e9, 398e9   # Pa
a_gan, z_born, eps_r, debye_T = 0.319e-9, 2.7, 10.0, 600.0
P_rough = -0.03                        # C/m^2, zinc-blende reference
rise, de31 = 100.0, 0.1
term_a, term_c = 2 * e31 * al_a, e33 * al_c
p_gan = term_a + term_c
volume = (2 * e31 + e33) * (2 * al_a + al_c) / 3
shape = 2 / 3 * (e33 - e31) * (al_c - al_a)
assert abs(volume + shape - p_gan) < 1e-12
p_si = film_part(e31, e33, al_a, al_c, 2 * c13 / c33, al_si)
normal_si = al_c - 2 * c13 / c33 * (al_si - al_a)
area_gan = cell_area(a_gan)
quantum = E_CHARGE / area_gan
du_match = abs(p_gan) / (2 * z_born * quantum)
c_gan = 0.519e-9
sheet = abs(p_gan) * rise / E_CHARGE * 1e-4
eps = eps_r * const.epsilon_0
field = abs(p_gan) * rise / eps * 1e-8
stiff = np.array([[2 * (c11 + c12), 2 * c13], [2 * c13, c33]])
e_vec = np.array([2 * e31, e33])
eps_extra = e_vec @ np.linalg.solve(stiff, e_vec) / eps


def debye_heat(temperature):
    top = debye_T / temperature
    value = quad(lambda y: y**4 * np.exp(-y) / (1 - np.exp(-y))**2, 0, top)[0]
    return 3 * value / top**3


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


M = 1e6
print("MODEL CRYSTAL (round parameters, 300 K)")
show("a", x0[0], "nm", ".5f")
show("c", x0[1], "nm", ".5f")
show("u", x0[2], "(no unit)", ".5f")
show("alpha_a", alpha_a_m * M, "1e-6/K")
show("alpha_c", alpha_c_m * M, "1e-6/K")
show("e31 proper", e31_m * TO_SI, "C/m2", ".4f")
show("e33 proper", e33_m * TO_SI, "C/m2", ".4f")
show("2 e31 + e33", (2 * e31_m + e33_m) * TO_SI, "C/m2", ".4f")
show("p clamped", p_clamped * TO_SI * M, "uC/(m2 K)", ".5f")
show("expansion part", p_expansion * TO_SI * M, "uC/(m2 K)", ".5f")
show("sum of both", (p_clamped + p_expansion) * TO_SI * M, "uC/(m2 K)", ".5f")
show("p free, direct", p_free * TO_SI * M, "uC/(m2 K)", ".5f")
print("SHORTED PLATES (point ions, strained cell)")
show("plate charge change", plate_change, "e per cell", ".6f")
show("change of A P", AP1 - AP0, "e per cell", ".6f")
show("A times change of P", naive_change, "e per cell", ".6f")
print("GaN INPUTS (chosen values)")
show("e31", e31, "C/m2", ".2f")
show("e33", e33, "C/m2", ".2f")
show("alpha_a", al_a * M, "1e-6/K", ".1f")
show("alpha_c", al_c * M, "1e-6/K", ".1f")
show("c11, c12", c11 / 1e9, f"and {c12 / 1e9:.0f} GPa", ".0f")
show("c13, c33", c13 / 1e9, f"and {c33 / 1e9:.0f} GPa", ".0f")
show("a, c", a_gan * 1e9, f"and {c_gan * 1e9:.3f} nm")
show("Born charge, rel. permittivity", z_born, f"e and {eps_r:.0f}", ".1f")
print("GaN RESULTS (thermal-expansion part only)")
show("2 e31 alpha_a", term_a * M, "uC/(m2 K)")
show("e33 alpha_c", term_c * M, "uC/(m2 K)")
show("expansion part", p_gan * M, "uC/(m2 K)")
show("expansion part, converted", p_gan * 1e5, "nC/(cm2 K)", ".4f")
show("volume term", volume * M, "uC/(m2 K)")
show("shape term", shape * M, "uC/(m2 K)")
show("temperature rise", rise, "K", ".0f")
show("sheet density for this rise", sheet, "1/cm2", ".2e")
show("open-circuit field for this rise", field, "MV/cm", ".4f")
print("GaN NEGLECTED EFFECTS")
show(f"change if e31 shifts by {de31} C/m2", 2 * de31 * al_a * M, "uC/(m2 K)")
show("du/dT matching expansion part", du_match, "1/K", ".2e")
show("same as length c du/dT", du_match * c_gan * 1e15, "fm/K", ".4f")
show("rough P, zinc-blende reference", P_rough, "C/m2", ".2f")
show("-2 alpha_a P for this P", -2 * al_a * P_rough * M, "uC/(m2 K)")
show("polarisation quantum e/A", quantum, "C/m2")
show("2 alpha_a e/A", 2 * al_a * quantum * M, "uC/(m2 K)", ".2f")
show("silicon alpha (rough)", al_si * M, "1e-6/K", ".1f")
show("normal expansion, film on Si", normal_si * M, "1e-6/K")
show("expansion part, film on Si", p_si * M, "uC/(m2 K)")
show("Debye temperature (rough)", debye_T, "K", ".0f")
for temp in (100.0, 400.0):
    show(f"Debye heat ratio {temp:.0f} K / 300 K",
         debye_heat(temp) / debye_heat(300.0), "(no unit)")
show("piezoelectric share of permittivity", 100 * eps_extra, "%", ".2f")
for rho in (0.1, 1e9):
    show(f"leakage time at {rho:.1e} ohm cm", eps * rho * 1e-2, "s", ".2e")
print("ALL CHECKS PASSED")
```

Output:

```
MODEL CRYSTAL (round parameters, 300 K)
a: 0.32014 nm
c: 0.52435 nm
u: 0.37537 (no unit)
alpha_a: 11.610 1e-6/K
alpha_c: 11.210 1e-6/K
e31 proper: -0.4750 C/m2
e33 proper: 0.9397 C/m2
2 e31 + e33: -0.0103 C/m2
p clamped: 1.26287 uC/(m2 K)
expansion part: -0.49439 uC/(m2 K)
sum of both: 0.76849 uC/(m2 K)
p free, direct: 0.76849 uC/(m2 K)
SHORTED PLATES (point ions, strained cell)
plate charge change: -0.000400 e per cell
change of A P: -0.000400 e per cell
A times change of P: 0.001103 e per cell
GaN INPUTS (chosen values)
e31: -0.34 C/m2
e33: 0.67 C/m2
alpha_a: 5.6 1e-6/K
alpha_c: 3.2 1e-6/K
c11, c12: 390 and 145 GPa
c13, c33: 106 and 398 GPa
a, c: 0.319 and 0.519 nm
Born charge, rel. permittivity: 2.7 e and 10
GaN RESULTS (thermal-expansion part only)
2 e31 alpha_a: -3.808 uC/(m2 K)
e33 alpha_c: 2.144 uC/(m2 K)
expansion part: -1.664 uC/(m2 K)
expansion part, converted: -0.1664 nC/(cm2 K)
volume term: -0.048 uC/(m2 K)
shape term: -1.616 uC/(m2 K)
temperature rise: 100 K
sheet density for this rise: 1.04e+11 1/cm2
open-circuit field for this rise: 0.0188 MV/cm
GaN NEGLECTED EFFECTS
change if e31 shifts by 0.1 C/m2: 1.120 uC/(m2 K)
du/dT matching expansion part: 1.69e-07 1/K
same as length c du/dT: 0.0880 fm/K
rough P, zinc-blende reference: -0.03 C/m2
-2 alpha_a P for this P: 0.336 uC/(m2 K)
polarisation quantum e/A: 1.818 C/m2
2 alpha_a e/A: 20.36 uC/(m2 K)
silicon alpha (rough): 2.6 1e-6/K
normal expansion, film on Si: 4.798 1e-6/K
expansion part, film on Si: 1.447 uC/(m2 K)
Debye temperature (rough): 600 K
Debye heat ratio 100 K / 300 K: 0.322 (no unit)
Debye heat ratio 400 K / 300 K: 1.085 (no unit)
piezoelectric share of permittivity: 2.54 %
leakage time at 1.0e-01 ohm cm: 8.85e-14 s
leakage time at 1.0e+09 ohm cm: 8.85e-04 s
ALL CHECKS PASSED
```
